# Decay length of a double-gate body: parabolic model and exact mode: a numerical check

```python
# RESULT UNDER TEST
# A symmetric double-gate body (thickness ts, permittivity eps_s) has gates
# behind insulators (thickness ti, permittivity eps_i). For ti -> 0 the exact
# lateral decay length is ts/pi. A parabolic potential with Poisson's equation
# imposed at the midplane gives ts/(2 sqrt 2), larger by pi/(2 sqrt 2) = 1.11.
# Potentials are measured from the gate; y = 0 is the midplane; x is lateral.
# Lengths are in nm unless a name says otherwise; permittivities are relative.
import numpy as np
import sympy as sp
from scipy.constants import e, k as k_B, epsilon_0, hbar, h, m_e
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def exact_length(ts, ti, eps_s, eps_i):
    """Lowest root of tan(k ts/2) tan(k ti) = eps_i/eps_s, returned as 1/k."""
    def mismatch(k):
        return (eps_s * np.sin(k * ts / 2) * np.sin(k * ti)
                - eps_i * np.cos(k * ts / 2) * np.cos(k * ti))
    top = min(np.pi / ts, np.pi / (2 * ti))
    return 1 / brentq(mismatch, 0.0, top, xtol=1e-15, rtol=1e-15)


def parabolic_length(ts, eps_s, ti_over_eps):
    """Midplane closure; ti_over_eps is the sum of thickness/permittivity."""
    return np.sqrt(ts**2 / 8 + eps_s * ts * ti_over_eps / 2)


def element_lengths(layers, count=1, cells=80):
    """Decay lengths of symmetric modes from linear finite elements.
    Only half of the stack is modelled, from the midplane to one gate, so
    the body enters with half its thickness. Each layer is
    (thickness, normal permittivity, lateral permittivity, 1/screening^2)."""
    size = cells * len(layers) + 1
    stiffness, mass = np.zeros((size, size)), np.zeros((size, size))
    node = 0
    for thickness, eps_normal, eps_lateral, screening in layers:
        step = thickness / cells
        slope = eps_normal / step * np.array([[1, -1], [-1, 1]])
        overlap = step / 6 * np.array([[2, 1], [1, 2]])
        for _ in range(cells):
            block = slice(node, node + 2)
            stiffness[block, block] += slope + eps_normal * screening * overlap
            mass[block, block] += eps_lateral * overlap
            node += 1
    values = eigh(stiffness[:-1, :-1], mass[:-1, :-1], eigvals_only=True,
                  subset_by_index=[0, count - 1])
    return 1 / np.sqrt(values)


# Two-dimensional solution for unit body thickness and no insulator
cells_y = 40
grid = 1 / cells_y
y_in = -0.5 + grid * np.arange(1, cells_y)
middle = cells_y // 2 - 1


def solve_plane(length, left, right, source):
    """Solve u_xx + u_yy = -source, with u = 0 on both gates."""
    nx = int(round(length / grid)) - 1
    ny = cells_y - 1
    second_x = diags([1, -2, 1], [-1, 0, 1], shape=(nx, nx))
    second_y = diags([1, -2, 1], [-1, 0, 1], shape=(ny, ny))
    matrix = kron(second_x, identity(ny)) + kron(identity(nx), second_y)
    rhs = np.full((nx, ny), -source * grid**2)
    rhs[0] -= left
    rhs[-1] -= right
    return spsolve(matrix.tocsc(), rhs.ravel()).reshape(nx, ny)


flat_end = np.ones_like(y_in)
plain = solve_plane(4.0, flat_end, 0 * y_in, 0.0)
long_channel = 0.25 - y_in**2
doped = solve_plane(4.0, flat_end, long_channel, 2.0) - long_channel
near, far = int(1.5 / grid) - 1, int(2.0 / grid) - 1
plane_lengths = [0.5 / np.log(u[near, middle] / u[far, middle])
                 for u in (plain, doped)]
# Grid error of the decay rate is about (pi*grid)^2/12 = 5e-4
for value in plane_lengths:
    assert abs(value * np.pi - 1) < 2e-3
amplitude = plain[near, middle] * np.exp(1.5 * np.pi)
assert abs(amplitude / (4 / np.pi) - 1) < 5e-3
profile = plain[far] / plain[far, middle]
curvature = (2 - profile[middle - 1] - profile[middle + 1]) / grid**2
quarter = profile[3 * cells_y // 4 - 1]
assert abs(curvature / np.pi**2 - 1) < 2e-3
assert abs(quarter - np.cos(np.pi / 4)) < 1e-3

# Finite channel with equal lowest-mode amplitudes at both ends
mode = np.cos(np.pi * y_in)
channel = solve_plane(2.5, mode, mode, 0.0)
centre_value = channel[channel.shape[0] // 2, middle]
assert abs(centre_value * np.cosh(2.5 * np.pi / 2) - 1) < 5e-3

# Parabolic closures derived symbolically from the boundary conditions
Y, TS, TI, ES, EI, C = sp.symbols('y ts ti es ei c', positive=True)
A = sp.symbols('a')
shape = C + A * Y**2
edge = shape.subs(Y, TS / 2)
flux = sp.Eq(ES * sp.diff(shape, Y).subs(Y, TS / 2), -EI * edge / TI)
a_solved = sp.solve(flux, A)[0]
mean = 2 * sp.integrate(shape, (Y, 0, TS / 2)) / TS
closures = {}
for name, sample in (('midplane', C), ('surface', edge), ('average', mean)):
    closures[name] = sp.simplify((-sample / (2 * A)).subs(A, a_solved))
common = ES * TS * TI / (2 * EI)
assert sp.simplify(closures['midplane'] - common - TS**2 / 8) == 0
assert sp.simplify(closures['surface'] - common) == 0
assert sp.simplify(closures['average'] - common - TS**2 / 12) == 0
limits = {name: float(sp.sqrt(sp.limit(value.subs(TS, 1), TI, 0)))
          for name, value in closures.items()}
trial = sp.Rational(1, 4) - Y**2
half = sp.Rational(1, 2)
quotient = (sp.integrate(sp.diff(trial, Y)**2, (Y, 0, half))
            / sp.integrate(trial**2, (Y, 0, half)))
limits['energy quotient'] = float(1 / sp.sqrt(quotient))
parabola_curvature = float(-sp.diff(trial, Y, 2) / trial.subs(Y, 0))
parabola_quarter = float((trial / trial.subs(Y, 0)).subs(Y, sp.Rational(1, 4)))

# Main claim: symbolic parabola against the numerical eigenvalue
# Unit body thickness, hence half thickness 0.5 in the half-stack
element_limit = element_lengths([(0.5, 1.0, 1.0, 0.0)])[0]
ratio_limit = limits['midplane'] / element_limit
assert abs(ratio_limit - np.pi / (2 * np.sqrt(2))) < 2e-4

# Example inputs: rough typical values for silicon and TiO2
ts, ti, eps_s, eps_i = 8.0, 2.0, 11.7, 40.0
channel_length, temperature, end_volts = 20.0, 300.0, 0.2
for thickness, eps in ((0.05, 3.9), (1.0, 11.7), (2.0, 40.0), (5.0, 40.0)):
    numerical = element_lengths([(ts / 2, eps_s, eps_s, 0),
                                 (thickness, eps, eps, 0)])[0]
    assert abs(exact_length(ts, thickness, eps_s, eps) / numerical - 1) < 2e-4

# Quadratic approach of the ratio to its limit
small_r = 1e-4
thin = small_r * eps_i * ts / eps_s
thin_ratio = (parabolic_length(ts, eps_s, thin / eps_i)
              / exact_length(ts, thin, eps_s, eps_i))
deficit = (1 - thin_ratio * 2 * np.sqrt(2) / np.pi) / small_r**2
assert abs(deficit - 2) < 0.02

# Checks of the extended element model: screening and two thin layers
screened = element_lengths([(ts / 2, eps_s, eps_s, 1 / 12.0**2)])[0]
assert abs(screened**-2 / (np.pi**2 / ts**2 + 1 / 12.0**2) - 1) < 2e-4
two_thin = element_lengths([(ts / 2, eps_s, eps_s, 0), (0.01, 3.9, 3.9, 0),
                            (0.02, eps_i, eps_i, 0)])[0]
series = (ts + 2 * eps_s * (0.01 / 3.9 + 0.02 / eps_i)) / np.pi
assert abs(two_thin / series - 1) < 2e-4

# Worked example
exact_zero, parabolic_zero = ts / np.pi, limits['midplane'] * ts
exact = exact_length(ts, ti, eps_s, eps_i)
parabolic = parabolic_length(ts, eps_s, ti / eps_i)


def centre_mV(length):
    return 1e3 * end_volts / np.cosh(channel_length / (2 * length))


# Sizes of neglected effects
body = (ts / 2, eps_s, eps_s, 0)
second = element_lengths([body, (ti, eps_i, eps_i, 0)], count=2)[1]
interlayer, eps_layer = 0.5, 3.9
exact_layer = element_lengths([body, (interlayer, eps_layer, eps_layer, 0),
                               (ti, eps_i, eps_i, 0)])[0]
parabolic_layer = parabolic_length(ts, eps_s,
                                   interlayer / eps_layer + ti / eps_i)
anisotropic = element_lengths([body, (ti, eps_i, 2 * eps_i, 0)])[0]
lower_eps = exact_length(ts, ti, eps_s, 0.75 * eps_i)
thermal_volts = k_B * temperature / e


def screening_loss(density_cm3):
    debye_sq = (eps_s * epsilon_0 * thermal_volts
                / (e * density_cm3 * 1e6)) * 1e18
    shorter = element_lengths([(ts / 2, eps_s, eps_s, 1 / debye_sq),
                               (ti, eps_i, eps_i, 0)])[0]
    return 1 - shorter / exact


density_min = 1e15
density_one = 10**brentq(lambda p: screening_loss(10**p) - 0.01, 15, 18)
volts_one = thermal_volts * np.log(density_one / density_min)
assert 0 < volts_one < end_volts
screened_zone = exact * np.log(end_volts / volts_one)
confinement = {m: 1e3 * h**2 / (8 * m * m_e * (ts * 1e-9)**2) / e
               for m in (0.92, 0.19)}
barrier_curvature = (e * centre_mV(exact) * 1e-3 / (exact * 1e-9)**2)
barrier_quantum = hbar * np.sqrt(barrier_curvature / (0.19 * m_e))
steepness = 2 * np.pi * k_B * temperature / barrier_quantum
assert steepness > 1
# The integral compares transmitted current with purely classical emission
tunnel_gain = quad(lambda u: np.exp(-u - np.logaddexp(0, -steepness * u)),
                   -40, 60, points=[0], limit=200)[0]
wave = 1 / exact
body_field = 10 * end_volts * wave
oxide_field = (10 * end_volts * wave * np.cos(wave * ts / 2)
               / np.sin(wave * ti))
offset_eV, gap_eV = 0.1, 1.1
leak_factor = np.exp(-offset_eV / thermal_volts)
layer_barrier, layer_mass = 3.1, 0.5
layer_factor = np.exp(-2 * interlayer * 1e-9 / hbar
                      * np.sqrt(2 * layer_mass * m_e * layer_barrier * e))

print(f"2D decay length/ts, undoped: {plane_lengths[0]:.4f}")
print(f"2D decay length/ts, doped: {plane_lengths[1]:.4f}")
print(f"2D midplane mode amplitude/end value: {amplitude:.3f}")
print(f"midplane curvature*ts^2/value, 2D: {curvature:.2f}")
print(f"midplane curvature*ts^2/value, parabola: {parabola_curvature:.2f}")
print(f"value at y=ts/4 over midplane, 2D: {quarter:.3f}")
print(f"value at y=ts/4 over midplane, parabola: {parabola_quarter:.3f}")
print(f"exact length/ts, ti=0: {1 / np.pi:.4f}")
for name, value in limits.items():
    print(f"parabola length/ts, {name}, ti=0: {value:.4f}")
print(f"ratio midplane parabola/exact, ti=0: {ratio_limit:.4f}")
print(f"overestimate, ti=0: {100 * (ratio_limit - 1):.2f} %")
print(f"coefficient of r^2 in relative deficit: {deficit:.3f}")
print(f"silicon thickness: {ts:.1f} nm; permittivity: {eps_s:.1f}")
print(f"TiO2 thickness: {ti:.1f} nm; permittivity: {eps_i:.1f}")
print(f"channel length: {channel_length:.1f} nm")
print(f"temperature: {temperature:.0f} K; kT: {1e3*thermal_volts:.2f} meV")
print(f"end amplitude: {end_volts:.2f} V")
print(f"r = eps_s ti/(eps_i ts): {eps_s * ti / (eps_i * ts):.4f}")
print(f"exact length, ti=0: {exact_zero:.3f} nm = {10*exact_zero:.2f} angstrom")
print(f"parabolic length, ti=0: {parabolic_zero:.3f} nm"
      f" = {10*parabolic_zero:.2f} angstrom")
print(f"exact length, TiO2: {exact:.3f} nm")
print(f"parabolic length, TiO2: {parabolic:.3f} nm")
for thickness in (2.0, 1.0, 0.5, 0.1):
    ratio = (parabolic_length(ts, eps_s, thickness / eps_i)
             / exact_length(ts, thickness, eps_s, eps_i))
    print(f"length ratio at TiO2 {thickness:.1f} nm: {ratio:.4f}")
print(f"mid-channel, exact, ti=0: {centre_mV(exact_zero):.2f} mV")
print(f"mid-channel, parabolic, ti=0: {centre_mV(parabolic_zero):.2f} mV")
print(f"mid-channel, exact, TiO2: {centre_mV(exact):.2f} mV")
print(f"mid-channel, parabolic, TiO2: {centre_mV(parabolic):.2f} mV")
print(f"second symmetric mode length: {second:.3f} nm")
print(f"SiO2 interlayer: {interlayer:.1f} nm; permittivity: {eps_layer:.1f}")
print(f"exact length with interlayer: {exact_layer:.3f} nm")
print(f"parabolic length with interlayer: {parabolic_layer:.3f} nm")
print(f"length ratio with interlayer: {parabolic_layer / exact_layer:.4f}")
print(f"length change, lateral TiO2 eps x2: {100*(anisotropic/exact-1):.2f} %")
print(f"length change, TiO2 eps -25%: {100*(lower_eps/exact-1):.2f} %")
print(f"assumed minimum electron density: {density_min:.1e} cm^-3")
print(f"density shortening length by 1%: {density_one:.2e} cm^-3")
print(f"end zone with stronger screening: {screened_zone:.2f} nm")
for mass_ratio, energy in confinement.items():
    print(f"hard-wall confinement energy, mass {mass_ratio:.2f} m_e: {energy:.1f} meV")
print(f"tunnelling current factor, parabolic barrier: {tunnel_gain:.3f}")
print(f"peak lateral field in silicon: {body_field:.2f} MV/cm")
print(f"peak normal mode field in TiO2: {oxide_field:.2f} MV/cm")
print(f"silicon gap, rough: {gap_eV:.1f} eV")
print(f"TiO2 band offset, rough: {offset_eV:.1f} eV")
print(f"thermal factor over TiO2 offset: {leak_factor:.3f}")
print(f"SiO2 barrier: {layer_barrier:.1f} eV; mass: {layer_mass:.1f} m_e")
print(f"tunnelling factor of interlayer: {layer_factor:.1e}")
print("all tests passed")
```

Running it gives:

```
2D decay length/ts, undoped: 0.3185
2D decay length/ts, doped: 0.3185
2D midplane mode amplitude/end value: 1.276
midplane curvature*ts^2/value, 2D: 9.86
midplane curvature*ts^2/value, parabola: 8.00
value at y=ts/4 over midplane, 2D: 0.707
value at y=ts/4 over midplane, parabola: 0.750
exact length/ts, ti=0: 0.3183
parabola length/ts, midplane, ti=0: 0.3536
parabola length/ts, surface, ti=0: 0.0000
parabola length/ts, average, ti=0: 0.2887
parabola length/ts, energy quotient, ti=0: 0.3162
ratio midplane parabola/exact, ti=0: 1.1107
overestimate, ti=0: 11.07 %
coefficient of r^2 in relative deficit: 2.006
silicon thickness: 8.0 nm; permittivity: 11.7
TiO2 thickness: 2.0 nm; permittivity: 40.0
channel length: 20.0 nm
temperature: 300 K; kT: 25.85 meV
end amplitude: 0.20 V
r = eps_s ti/(eps_i ts): 0.0731
exact length, ti=0: 2.546 nm = 25.46 angstrom
parabolic length, ti=0: 2.828 nm = 28.28 angstrom
exact length, TiO2: 2.979 nm
parabolic length, TiO2: 3.216 nm
length ratio at TiO2 2.0 nm: 1.0792
length ratio at TiO2 1.0 nm: 1.1049
length ratio at TiO2 0.5 nm: 1.1096
length ratio at TiO2 0.1 nm: 1.1107
mid-channel, exact, ti=0: 7.88 mV
mid-channel, parabolic, ti=0: 11.65 mV
mid-channel, exact, TiO2: 13.93 mV
mid-channel, parabolic, TiO2: 17.81 mV
second symmetric mode length: 1.273 nm
SiO2 interlayer: 0.5 nm; permittivity: 3.9
exact length with interlayer: 3.802 nm
parabolic length with interlayer: 4.042 nm
length ratio with interlayer: 1.0632
length change, lateral TiO2 eps x2: 2.92 %
length change, TiO2 eps -25%: 4.36 %
assumed minimum electron density: 1.0e+15 cm^-3
density shortening length by 1%: 4.02e+16 cm^-3
end zone with stronger screening: 2.20 nm
hard-wall confinement energy, mass 0.92 m_e: 6.4 meV
hard-wall confinement energy, mass 0.19 m_e: 30.9 meV
tunnelling current factor, parabolic barrier: 1.040
peak lateral field in silicon: 0.67 MV/cm
peak normal mode field in TiO2: 0.24 MV/cm
silicon gap, rough: 1.1 eV
TiO2 band offset, rough: 0.1 eV
thermal factor over TiO2 offset: 0.021
SiO2 barrier: 3.1 eV; mass: 0.5 m_e
tunnelling factor of interlayer: 1.7e-03
all tests passed
```
